ZERO SELF-FORCE IN A PARTICLE-MESH SCHEME: COMMENTS ON THE PROOF

The statement. Let charges be assigned to the nodes of a mesh and forces be read back with the same weight function. Let the field at node p due to unit charge at node p' be d(p,p'), with d(p,p') = −d(p',p). Then no particle exerts a force on itself, and the forces on all particles add up to zero. A uniform periodic mesh with uniform permittivity and centred differences has such a d. The comments below prove both parts for cloud-in-cell weights in one dimension.

1. "A particle in one dimension"

The box has length L and is periodic. Its N nodes lie at x_p = p h, with h = L/N, N ≥ 3, and p counted modulo N. All quantities depend on x alone, so a particle of charge q is a sheet: its charge is spread evenly over the cross-section A of the box. The permittivity ε has one value everywhere. A uniform fixed background makes the box neutral; in n-type silicon it stands for the ionised donors. No external field acts, unless a comment adds one.

A force below is the force on the whole sheet. Fields are positive along +x.

2. "The weights"

Let W_p(x) be the share of a particle at x that node p receives. For cloud-in-cell, write x = (m + s)h with m an integer and 0 ≤ s < 1. Then

W_m = 1 − s,   W_{m+1} = s,   all other W_p = 0.   (1)

Two sums follow at once. The shares add up to one,

Σ_p W_p(x) = (1 − s) + s = 1,   (2)

and their mean position is that of the particle,

Σ_p W_p(x) x_p = (1 − s)mh + s(m + 1)h = x.   (3)

In (3) the two nodes are numbered consecutively, without a jump at the edge of the box. Equation (2) says that no charge is lost. The self-force proof needs neither sum; (2) and (3) return in comment 8.

The charge collected by node p from particles i is

Q_p = Σ_i q_i W_p(x_i).   (4)

The particle charge density at the node is Q_p/(A h), since each node stands for a slab of volume A h.

3. "The discrete Poisson equation is then solved"

It reads

φ_{p+1} − 2φ_p + φ_{p−1} = −(h/(εA)) (Q_p − Q_tot/N),   Q_tot = Σ_p Q_p.   (5)

The subtracted term is the background. It has to be there: summed over the periodic mesh, the left side gives zero, so the right side must do so too.

The solution is fixed up to a constant. Suppose two solutions differ by u_p. Then u_{p+1} − u_p has the same value at every p. These differences add up to zero around the ring, so this value is zero and u is constant. A constant potential has no field, and the freedom does no harm.

4. "By translation invariance"

The mesh, ε and the boundary condition look the same from every node. Hence the response to a charge at p' is the response to a charge at node 0, shifted by p'. One function G(n) suffices:

φ_p = (h/(εA)) Σ_{p'} G(p − p') Q_{p'},   (6)

G(n+1) − 2G(n) + G(n−1) = −δ_{n0} + 1/N.   (7)

Here δ_{n0} is 1 at node 0 and 0 at the other nodes. Summing (7) over the sources with weights Q_{p'} restores (5), background included.

G is even. Replace n by −n in (7): the right side is unchanged and the two outer terms on the left trade places. So G(−n) solves the same equation, and by comment 3 it differs from G(n) by a constant. At n = 0 the two agree, so the constant is zero.

An explicit solution is

G(n) = n(n − N)/(2N),   0 ≤ n ≤ N,   (8)

continued periodically. For 1 ≤ n ≤ N − 1 the second difference of n² is 2 and that of a linear term is 0, which gives 1/N as required. At n = 0 both neighbours have the value −(N − 1)/(2N), and G(0) = 0. The second difference is −(N − 1)/N = −1 + 1/N, again as required.

5. "The field kernel is antisymmetric"

This is a property of the difference formula as well as of G. Take the centred difference

E_p = −(φ_{p+1} − φ_{p−1})/(2h).   (9)

With (6) it becomes

E_p = Σ_{p'} d(p,p') Q_{p'},   d(p,p') = D(p − p')/(εA),   (10)

D(n) = −[G(n+1) − G(n−1)]/2.   (11)

The factor h of (6) has cancelled that of (9). Now use that G is even:

D(−n) = −[G(−n+1) − G(−n−1)]/2 = −[G(n−1) − G(n+1)]/2 = −D(n).   (12)

Therefore d(p',p) = −d(p,p'). Translation invariance made d a function of p − p'; the even G and the odd difference formula made that function odd.

From (8) the explicit kernel is

D(0) = 0,   D(n) = 1/2 − n/N for 1 ≤ n ≤ N − 1.   (13)

Indeed (n+1)(n+1−N) − (n−1)(n−1−N) = 4n − 2N, and division by −4N gives (13). The nearest neighbours have D(1) = λ and D(−1) = D(N − 1) = −λ, with

λ = 1/2 − 1/N.   (14)

Since N ≥ 3, λ is positive.

6. "Hence the self-force vanishes"

The force on particle i is read from the nodes with the same weights,

F_i = q_i Σ_p W_p(x_i) E_p.   (15)

The part of E_p that particle i has made is q_i Σ_{p'} d(p,p') W_{p'}(x_i). Its force on itself is thus

F_self = q_i² Σ_p Σ_{p'} W_p(x_i) d(p,p') W_{p'}(x_i).   (16)

Exchange the names p and p'. The product of the weights stays as it was, because both come from one function at one position. The kernel changes sign. So F_self = −F_self, and F_self = 0. No property of the weight function has entered apart from its being used twice.

For cloud-in-cell the cancellation can be watched. A particle at (m + s)h produces at its own two nodes the fields

E_m = −(q/(εA)) λ s,   E_{m+1} = +(q/(εA)) λ (1 − s).   (17)

For 0 < s < 1 neither is zero. Reading them back gives

F_self = (q²/(εA)) λ [−(1 − s)s + s(1 − s)] = 0.   (18)

The theorem removes the sum, not the fields at the nodes.

7. "Total momentum is conserved"

Add (15) over all particles and do the sum over i first. By (4) it produces the node charge:

Σ_i F_i = Σ_p Q_p E_p = Σ_p Σ_{p'} Q_p d(p,p') Q_{p'} = 0,   (19)

by the same exchange of names. The self-force is the case of one particle.

Three points turn this into a statement about momentum.

First, between scattering events a carrier obeys ħ dk_i/dt = F_i, with k_i the x component of its wave vector. So ħ Σ_i k_i is constant as long as no particle scatters. Here k_i is followed without folding it back into the first Brillouin zone, since a fold adds a reciprocal lattice vector. The conserved quantity is crystal momentum, and no shape of the band has been assumed. A scattering event changes the sum by whatever the event gives to its carrier.

Second, a program advances k_i in steps, ħ Δk_i = F_i Δt. If all F_i of a step come from one set of positions and one field solution, (19) holds for that set and Σ_i ħ Δk_i = 0 for any Δt. If the charge were reassigned after each single particle had moved, the factors Q_p and Q_{p'} in (19) would belong to different sets of positions and the exchange would fail.

Third, the background exerts no net force because it exerts no force at all. A uniform node charge gives a field proportional to Σ_n D(n), which is zero for an odd periodic D. Fixed charges that vary from node to node are different. Let the mobile charges be Q and the additional fixed ones P, placed on the same mesh. The total force on the mobile charges is then Σ_p Σ_{p'} Q_p d(p,p') P_{p'}, the opposite of the force on the fixed ones. Momentum passes to the lattice, and the sum over both kinds is still zero. A uniform external field E_ext adds Q_tot E_ext by (2).

8. "The pair force"

Let particle 1 sit in cell m₁ and particle 2 in cell m₂, with at least one whole cell between them on either side of the ring: 2 ≤ m₁ − m₂ ≤ N − 2. Then every difference p − p' of occupied nodes lies between 1 and N − 1, and the linear branch of (13) applies to all of them. With (2) and (3), the force on 1 due to 2 is

F₁₂ = (q₁q₂/(εA)) Σ_p Σ_{p'} W_p(x₁) W_{p'}(x₂) [1/2 − (x_p − x_{p'})/L]
    = (q₁q₂/(εA)) [1/2 − (x₁ − x₂)/L].   (20)

The mesh has dropped out. The same force follows without a mesh. A sheet of charge q₂ makes the field jump by q₂/(εA). Its share of the background lowers the field with slope −q₂/(εAL). A periodic potential requires zero mean field. Together these give (q₂/(εA))(1/2 − r/L) at a distance r to the right, 0 < r < L.

In one common cell, with fractions s₁ and s₂, (17) gives instead

F₁₂ = (q₁q₂/(εA)) λ [−(1 − s₁)s₂ + s₁(1 − s₂)] = (q₁q₂/(εA)) λ (s₁ − s₂).   (21)

The force falls linearly to zero as the particles meet, where two sheets without a mesh would keep a jump. The zero self-force is the value of (21) at s₁ = s₂, with q₁ = q₂.

9. "The same weight function"

Keep cloud-in-cell for the assignment, but read the field at the nearest node. Then (17) gives

F_self = −(q²/(εA)) λ s for s < 1/2,   F_self = +(q²/(εA)) λ (1 − s) for s > 1/2.   (22)

In both halves of the cell the particle is pulled to its nearest node, whatever the sign of its charge. The work needed to carry it from a node to the middle of the cell is

U = (q²h/(εA)) λ ∫₀^{1/2} s ds = λ q²h/(8εA).   (23)

The mesh has become a row of wells, although d is still antisymmetric.

10. "The kernel must be antisymmetric"

Keep cloud-in-cell for both operations, but use the forward difference E_p = −(φ_{p+1} − φ_p)/h. The scheme is still translation invariant. Its kernel is, by (8),

D_f(n) = −[G(n+1) − G(n)] = (N − 1 − 2n)/(2N),   0 ≤ n ≤ N − 1,   (24)

where the bracket stands without the 1/2 of (11) because the step is h and not 2h. The entries needed are

D_f(0) = (N − 1)/(2N),   D_f(1) = (N − 3)/(2N),   D_f(−1) = D_f(N − 1) = −(N − 1)/(2N).

The last two add up to −1/N. The self-force becomes

F_self = (q²/(εA)) { [(1 − s)² + s²] D_f(0) + s(1 − s)[D_f(1) + D_f(−1)] }
       = (q²/(εA)) [ (N − 1)/(2N) − s(1 − s) ].   (25)

The second line uses (1 − s)² + s² = 1 − 2s(1 − s). As s(1 − s) is at most 1/4, the bracket is at least 1/4 − 1/(2N), which is positive for N ≥ 3. The particle drives itself along +x from every position. Averaged over the cell, the bracket is 1/3 − 1/(2N). The backward difference gives the mirror image, and the mean of the two is the centred difference (9).

11. "If, or if and only if?"

For momentum the condition is also necessary, provided that the scheme is to work for any charges. Put one particle of charge q on node p. Then (19) demands q² d(p,p) = 0. Put a second one of charge q' on node p'. What remains of (19) is q q' [d(p,p') + d(p',p)] = 0. So d is antisymmetric for every pair of nodes.

For the cloud-in-cell self-force alone less is enough. Expression (16) is then

q² { (1 − s)² d(m,m) + s² d(m+1,m+1) + s(1 − s)[d(m,m+1) + d(m+1,m)] }.

It vanishes for all s when d is antisymmetric on equal and adjacent nodes. A zero self-force in a test with one particle therefore does not prove that momentum is conserved.

12. "Translation-invariant boundaries"

Replace the ring by two grounded plates at nodes 0 and N, without background. The kernel of the potential is now

G(p,p') = min(p,p') [N − max(p,p')]/N.   (26)

It is zero at both plates and linear in p on either side of p'. At p = p' its slope changes from (N − p')/N to −p'/N, a change of −1, as a unit source requires. This kernel is symmetric, yet it is not a function of p − p'. For a charge q on node p, the centred difference gives

F_self = −(q²/(εA)) [p(N − p − 1) − (p − 1)(N − p)]/(2N) = (q²/(εA)) (p/N − 1/2).   (27)

This pull toward the nearer plate is no error of the mesh. Without a mesh, let E_L and E_R be the fields to the left and right of a sheet at x. Gauss's law gives E_R − E_L = q/(εA), and the grounded plates give E_L x + E_R (L − x) = 0. The sheet feels the mean of the two fields, (q/(εA))(x/L − 1/2), in agreement with (27). The momentum goes to the plates, whose induced charges are not among the particles.

13. "Other field solvers"

Transform the kernel over the ring, with θ = 2πl/N and l = 1, …, N − 1. Equation (7) gives Ĝ = 1/(2 − 2 cos θ), and the difference in (11) multiplies it by −i sin θ. So

D̂(θ) = Σ_n D(n) e^{−iθn} = −(i/2) cot(θ/2).   (28)

It is imaginary and odd in θ, as the transform of a real odd function must be. If Ĝ is replaced by any other real function that is even in θ, the product with −i sin θ is still imaginary and odd. The kernel remains antisymmetric, and comments 6 and 7 apply unchanged. One may thus reshape Ĝ without losing momentum conservation.

14. Two electrons in silicon

Take the static dielectric constant of silicon as 11.7 at 300 K (compiled value, Ioffe Institute), so that ε = 11.7 ε₀. The assumed model box has 16 cells of width 5 nm and a square cross-section of side 100 nm. Its length is L = 80.0 nm. Two electrons at x₁ = 21.5 nm and x₂ = 43.5 nm correspond to a density of 2.50 × 10¹⁵ cm⁻³, balanced by the uniform donor background.

The unit of force is e²/(εA) = 0.155 meV/nm. Electron 1 lies in cell m = 4 with s = 0.3, and λ = 0.4375.

Its own field, read with cloud-in-cell weights, contributes −0.0142 meV/nm from the left node and +0.0142 meV/nm from the right node. The self-force is zero.

The cells of the two electrons are far enough apart for (20). Electron 2 feels +0.0348 meV/nm from electron 1, and electron 1 feels the opposite force from electron 2. The total is zero, and ħ(k₁ + k₂) stays constant between scattering events.

Now break one premise at a time. With the field read at the nearest node, (22) gives electron 1 a self-force of magnitude 0.0203 meV/nm toward −x, which is 0.583 times the magnitude of the pair force. The wells of (23) are 0.0423 meV deep. With cloud-in-cell weights and the forward difference, (25) gives a self-force of 0.0400 meV/nm toward +x. In this model box, electron 1 would then push itself harder than electron 2 pushes it.